# Extended RPA from density matrices and the pair density it implies, part 2

**Setting.** Hartree atomic units are used. The $M$ orbitals $\varphi_p$ are real, orthonormal natural orbitals, $\gamma_{pq}=n_p\delta_{pq}$ with $0\le n_p\le2$. The reference $|0\rangle$ is a real, normalised singlet of $N_e$ electrons with density $\rho$; $\langle\cdot\rangle$ is its expectation value. With $E_{pq}=\sum_\sigma a^\dagger_{p\sigma}a_{q\sigma}$ and $e_{pqrs}=E_{pq}E_{rs}-\delta_{qr}E_{ps}$,
$$H=\sum_{tu}h_{tu}E_{tu}+\tfrac12\sum_{tuvw}(tu|vw)\,e_{tuvw},\quad \gamma_{pq}=\langle E_{pq}\rangle,\quad \Gamma_{pqrs}=\langle e_{pqrs}\rangle .$$
"Exact" refers to eigenstates $|\nu\rangle$ of $H$ in this basis.

**From (a).** The extended random-phase approximation (ERPA) keeps pairs $I=(p,q)$ with $N_I=n_q-n_p>0$ and drops those with equal occupations, including $p=q$. With $E_I=E_{pq}$, $E_I^\dagger=E_{qp}$ and $O^\dagger=\sum_J(X_JE_J-Y_JE_J^\dagger)$,
$$A_{IJ}=\langle[E_I^\dagger,[H,E_J]]\rangle,\qquad B_{IJ}=-\langle[E_I^\dagger,[H,E_J^\dagger]]\rangle ,$$
$$AX+BY=\omega NX,\qquad BX+AY=-\omega NY,$$
normalised by $X^TNX-Y^TNY=1$. The metric is $\langle[E_{qp},E_{rs}]\rangle=\delta_{pr}\delta_{qs}(n_q-n_p)$. The transition densities $t^\nu_{ab}=\langle0|E_{ab}|\nu\rangle$ become
$$t^\nu_{qp}=N_IX_I,\qquad t^\nu_{pq}=N_IY_I,\qquad t^\nu_{ab}=0\ \text{ if } n_a=n_b .$$
Exact states obey $O|0\rangle=0$; a one-body $O$ need not.

**From (c).** $P=N^{-1/2}(A+B)N^{-1/2}$, $Q=N^{-1/2}(A-B)N^{-1/2}$, $R=N^{1/2}(X+Y)$ and $QPR=\omega^2R$. For positive definite $P$ and $Q$,
$$\mathcal MZ=\omega^2Z,\qquad \mathcal M=Q^{1/2}PQ^{1/2},\qquad R=Q^{1/2}Z\,\Omega^{-1/2},$$
with orthonormal $Z$ and the positive roots in the diagonal matrix $\Omega$. Completeness reads
$$XX^T-YY^T=N^{-1},\qquad XY^T=YX^T .$$

**From (d).** If $|0\rangle$ is the non-degenerate exact ground state, $\omega_1\ge\Delta_1$, the lowest exact singlet excitation energy; the ERPA polarisability is a lower bound; and the energy-weighted sum is exact for a real symmetric one-body operator with no component on dropped pairs. These proofs do not carry over to approximate references.

**Example.** Be, 6-31G basis, $M=9$, 1296 determinants; RHF, CASSCF(2,4) and FCI references.

**Problem (e).** *Express $\Gamma$ and the pair density through transition densities, and give a form free of eigenvectors.*

**Solution.** Insert the exact eigenstates between the factors of $\langle E_{pq}E_{rs}\rangle$. $E_{rs}$ commutes with the total spin, so only singlets contribute; the $\nu=0$ term is $\gamma_{pq}\gamma_{rs}$; and $\langle\nu|E_{rs}|0\rangle=t^\nu_{sr}$ for real states:
$$\Gamma_{pqrs}=\gamma_{pq}\gamma_{rs}+\sum_{\nu\ne0}t^\nu_{pq}t^\nu_{sr}-\delta_{qr}\gamma_{ps}.$$
This was tested with the 539 excited singlets of the example against an independently computed $\Gamma$, to $2\times10^{-7}$. Inserting the ERPA $t^\nu$ defines the rebuilt $\tilde\Gamma$. The spin-summed pair density $\rho_2(1,2)=\sum\Gamma_{pqrs}\varphi_p(1)\varphi_q(1)\varphi_r(2)\varphi_s(2)$, normalised to $N_e(N_e-1)$, becomes
$$\tilde\rho_2(1,2)=\rho(1)\rho(2)+\sum_\nu\rho_\nu(1)\rho_\nu(2)-\delta_P(1,2)\gamma(1,2),$$
with $\rho_\nu=\sum_IN_I(X+Y)_{I\nu}\varphi_p\varphi_q$, since $t_{pq}$ and $t_{qp}$ multiply the same product, $\delta_P=\sum_q\varphi_q(1)\varphi_q(2)$ and $\gamma(1,2)=\sum_pn_p\varphi_p(1)\varphi_p(2)$. The last term removes the self-pairing of each electron contained in the density fluctuation. It must be the projector on the basis in which the $t^\nu$ were computed; in a complete basis it becomes $\delta(\mathbf r_1-\mathbf r_2)\rho$.

The fluctuation term needs $N^{1/2}RR^TN^{1/2}$ with $RR^T=Q^{1/2}\mathcal M^{-1/2}Q^{1/2}$. Using $\omega^{-1}=\frac2\pi\int_0^\infty dw\,(\omega^2+w^2)^{-1}$ on each eigenvalue, and $Q^{1/2}(\mathcal M+w^2)^{-1}Q^{1/2}=[Q^{-1/2}(\mathcal M+w^2)Q^{-1/2}]^{-1}$,
$$RR^T=\frac2\pi\int_0^\infty dw\,[P+w^2Q^{-1}]^{-1},$$
tested by quadrature for all three references of (g).

## (f) What survives and what fails

*Examine normalisation, exchange of the two points, double occupancy and spin for $\tilde\Gamma$. Locate the missing part for a CASSCF reference.*

**Solution.** *Normalisation.* As $t^\nu_{rr}=0$, $\sum_r\tilde\Gamma_{pqrr}=N_e\gamma_{pq}-\gamma_{pq}$, so $\int\tilde\rho_2\,d^3r_2=(N_e-1)\rho(1)$.

*Exchange.* $\tilde\Gamma_{pqrs}-\tilde\Gamma_{rspq}=\sum_\nu(t_{pq}t_{sr}-t_{rs}t_{qp})-\langle[E_{pq},E_{rs}]\rangle$. For $E_{pq}=E_I^\dagger$, $E_{rs}=E_J$ the sum is $[N(XX^T-YY^T)N]_{IJ}=N_I\delta_{IJ}$, equal to the metric; the case $E_I,E_J^\dagger$ is its negative transpose. For $E_I,E_J$ it is $[N(YX^T-XY^T)N]_{IJ}=0$, again the metric, and likewise for $E_I^\dagger,E_J^\dagger$. With a dropped pair both parts vanish. So $\tilde\Gamma_{pqrs}=\tilde\Gamma_{rspq}$.

*Double occupancy.* $\Gamma_{pppp}=2\langle\hat n_{p\uparrow}\hat n_{p\downarrow}\rangle\ge0$ for any state, but $\tilde\Gamma_{pppp}=n_p^2-n_p<0$ for $0<n_p<1$. The lost term is the variance of $E_{pp}$. Such a $\tilde\Gamma$ belongs to no state, even when the reference is exact.

*Spin.* $S^2=\tfrac34N_e+\sum_{i\ne j}\mathbf s_i\cdot\mathbf s_j$ with $\mathbf s_i\cdot\mathbf s_j=\tfrac12P^{\rm spin}_{ij}-\tfrac14$. On antisymmetric states $P^{\rm spin}_{ij}=-P^{\rm space}_{ij}$, and $\sum_{i\ne j}P^{\rm space}_{ij}=\sum_{pq}e_{pqqp}$, so $\langle S^2\rangle=\tfrac14N_e(4-N_e)-\tfrac12\sum\Gamma_{pqqp}$. Now $\sum\tilde\Gamma_{pqqp}=\sum n_p^2+\sum_{\nu pq}(t^\nu_{pq})^2-MN_e$. Dropping pairs removes non-negative terms and pushes $\langle S^2\rangle$ up. For Hartree–Fock, completeness gives $\sum t^2=\sum_{I\nu}N_I^2(X^2+Y^2)=\sum N_I+2\sum N_I^2Y^2$ with $\sum N_I=N_e(M-N_e/2)$, and $\sum n_p^2=2N_e$; collecting terms, $\langle S^2\rangle=-\sum_{I\nu}N_I^2Y_{I\nu}^2\le0$.

*The missing block.* Let $C_{pqrs}=\langle E_{pq}E_{rs}\rangle-\gamma_{pq}\gamma_{rs}$. With $E_{ee}=\tfrac12\sum(pq|rs)\Gamma_{pqrs}$, the change $\tilde E_{ee}-E_{ee}$ is the change in the block where both pairs are kept, minus $\tfrac12\sum(pq|rs)C_{pqrs}$ over elements with a dropped pair. For CASSCF with $0<n_t<2$, the dropped pairs are core–core, virtual–virtual or active–active. The first two give $C=0$, since $|0\rangle$ is a left and right eigenvector of $E_{ij}$ and $E_{ab}$. An active $E_{tu}$ keeps $|0\rangle$ inside the CAS space, which is orthogonal to any state with a core hole or a virtual electron, so $C_{turs}$ and $C_{rstu}$ vanish unless $r,s$ are active. The missing block is all-active. A hybrid that takes $\Gamma_{tuvw}$ from the reference and the rest from $\tilde\Gamma$ restores it. Exchange symmetry holds block by block. For active $t,u$ the trace collects $(N_{\rm act}-1)\gamma_{tu}$ from active $r$, $2\gamma_{tu}$ per core orbital and nothing from virtuals, in total $(N_e-1)\gamma_{tu}$; the other traces contain no all-active element.

## (g) Beryllium

*Apply the theory to Be in the 6-31G basis ($M=9$) with RHF, CASSCF(2,4) and FCI references, and read the results.*

**Solution.** All values are in the numerical output below. FCI ($-14.613545$ Ha, against $-14.611849$ for CASSCF and $-14.566764$ for RHF) is exact within this basis, which has almost no core correlation (1s occupation 1.999870), no d functions, no electron–electron cusp and no relativity. Of the 36 orbital pairs FCI drops $3+3$ inside the two p shells, leaving 30; CASSCF keeps 27 and RHF 14.

*One pair.* For the 2s→2p pair alone, $\omega=\sqrt{PQ}=\sqrt{A^2-B^2}/N$. With FCI input, $N=1.800974-0.065666=1.73531$ and $\sqrt{0.50003^2-0.18454^2}=0.46473$, so $\omega=0.26781$ Ha. Coupling to the other pairs lowers it to 0.24292 Ha.

*Spectrum.* The lowest $^1P$ root is 0.24292 Ha (6.610 eV) for ERPA on FCI and 0.24171 Ha (6.577 eV) for the FCI states: 0.033 eV above, on the side required by (d). The polarisability, 25.298 against 25.415 bohr$^3$, is 0.5% below the FCI value. The operator $z$ couples s to p orbitals, whose occupations differ, so the sum rule applies, and both sides give 1.083553 Ha bohr$^2$. The operator $r^2$ has diagonal elements: ERPA gives 35.50530 Ha bohr$^4$, equal to the FCI sum for the kept part of $r^2$ but not to the full 35.53166. These four statements were tested. The RHF reference gives 5.158 eV, 1.42 eV below FCI, and a polarisability of 37.8 bohr$^3$, both on the side forbidden for an exact reference. CASSCF gives 6.708 eV, 0.13 eV above FCI.

*The condition $O|0\rangle=0$.* The squared norm of $O|0\rangle$ for this root is 0.03209 (RHF), 0.00001 (CASSCF) and 0.00011 (FCI). It is smallest for CASSCF, whose frequency is not the best, so it does not rank accuracy. The CASSCF valence state is $c_0|s^2\rangle-c_1\sum_k|p_k^2\rangle$ with $n_s=2c_0^2$, $n_p=2c_1^2$. Both $E_{ps}|s^2\rangle$ and $E_{sp}|p^2\rangle$ equal $\sqrt2$ times the singlet $|sp\rangle$, so the one-pair $O=XE_{sp}-YE_{ps}$ gives $-\sqrt2(c_1X+c_0Y)|sp\rangle$, which vanishes for $Y/X=-c_1/c_0$, of size $\sqrt{0.067521/1.797438}=0.1938$. The one-pair equation $BX+AY=-\omega NY$ gives $Y/X=-B/(A+\omega N)=-0.18609/(0.49811+0.26709\times1.72992)=-0.1938$. The one-pair operator thus annihilates the reference to this accuracy, and a residual appears only when the other pairs are coupled in. Every other pair of this symmetry has a virtual $p$ or a core $q$, so $E_{qp}|0\rangle=0$ and its $X$ amplitude contributes nothing. The residual is made of the $Y$ amplitudes of those pairs and of any shift that the coupling causes in $Y/X$ of the 2s→2p pair; the split between the two was not computed.

*Angular correlation.* Contracting (e) with dipole integrals $d^x_{pq}$ gives, for an S state, $\langle\sum_{i\ne j}\mathbf r_i\cdot\mathbf r_j\rangle=3\sum_\nu|\langle0|z|\nu\rangle|^2-\sum_{x,pq}n_p(d^x_{pq})^2$. For the FCI reference the last term is common to both sides, so the error is $3(3.22776-3.23001)=-0.0068$ bohr$^2$, matching $-4.2900-(-4.2833)$ within rounding, 0.16% of the FCI value. No dropped pair enters. From RHF, where the value is zero, the reconstruction produces $-3.9853$ bohr$^2$.

*Where dropped pairs enter.* For FCI, $\tilde\Gamma_{2p2p2p2p}=0.065666^2-0.065666=-0.06135$ against $+0.06564$. $E_{ee}$ moves from 4.504482 to 4.490616 Ha, an error of $0.000153-0.014019=-0.013866$ Ha ($-0.377$ eV): the missing block outweighs the kept-block error about ninety times. The error is 30% of the correlation energy in this basis, $-14.613545+14.566764=-0.046781$ Ha. The spin measure is $+0.571$ for FCI and $-0.209$ for RHF, the latter with the sign derived in (f). With both electrons at $z=2$ bohr, $\rho_2/\rho\rho$ is 0.0999 for FCI and $-0.0632$ rebuilt, a negative pair density; at opposite points $z=\pm2$ bohr it is 1.0369 and 0.8703. The integrated on-top density hides this, changing from 4.20517 to 4.19933 bohr$^{-3}$. The RHF reference has no missing block, yet its rebuilt $E_{ee}=4.471810$ Ha lies 0.0327 Ha below the FCI value, having started 0.0459 Ha above it.

*Hybrid.* On CASSCF the full reconstruction has the same defects ($\langle S^2\rangle=0.575$, same-point ratio $-0.0622$). Restoring the all-active block gives $\langle S^2\rangle=-0.006$ and ratios 0.1069 and 1.0381. Measured against FCI, the opposite-point ratio improves on the CASSCF value 1.0666, the error of the same-point ratio doubles from 0.0034 to 0.0070, and $\langle\sum\mathbf r_i\cdot\mathbf r_j\rangle$ barely moves ($-4.3382$ to $-4.3389$ bohr$^2$, FCI $-4.2833$). $E_{ee}$ falls by 0.002321 Ha (0.063 eV), 41% of the gap $4.510078-4.504482=0.005596$ Ha. This shift is not a total-energy correction: $\gamma$ is held at its reference value, whereas between CASSCF and FCI the total energy drops by 0.001696 Ha, so the one-electron energy rises by $0.005596-0.001696=0.003900$ Ha, a change that the reconstruction does not contain.

## Calculated quantities

```
random state: max|D formula - D matrices| = 5.2e-15 Ha, max asymmetry = 0.1557 Ha
determinants 1296, excited singlets 539, max|Gam(sum over states) - Gam(FCI)| = 1.9e-07
energies (Ha): RHF -14.566764  CASSCF -14.611849  FCI -14.613545
CAS Hessian, real rotation: finite difference 3.22588, formula 3.22588 Ha
CAS Hessian, imaginary rotation: finite difference 3.12426, formula 3.12426 Ha
CAS occupations: 2.000000 1.797438 0.067521 0.067521 0.067521 0.000000 0.000000 0.000000 0.000000
CAS 2s->2p pair: N 1.72992, A 0.49811 Ha, B 0.18609 Ha, one-pair w 0.26709 Ha
FCI occupations: 1.999870 1.800974 0.065666 0.065666 0.065666 0.002028 0.000044 0.000044 0.000044
FCI 2s->2p pair: N 1.73531, A 0.50003 Ha, B 0.18454 Ha, one-pair w 0.26781 Ha
ERPA@RHF: w(1P) 0.18957 Ha = 5.1584 eV, f 1.3205, alpha 37.779 bohr^3
ERPA@RHF: sum|z|^2 3.78446 bohr^2, sum w|z|^2 1.045338 Ha bohr^2
ERPA@RHF: pairs 14, |O|0>|^2 of 1P root 0.03209
ERPA@CAS: w(1P) 0.24652 Ha = 6.7081 eV, f 1.4421, alpha 24.644 bohr^3
ERPA@CAS: sum|z|^2 3.19216 bohr^2, sum w|z|^2 1.084104 Ha bohr^2
ERPA@CAS: pairs 27, |O|0>|^2 of 1P root 0.00001
ERPA@FCI: w(1P) 0.24292 Ha = 6.6102 eV, f 1.4415, alpha 25.298 bohr^3
ERPA@FCI: sum|z|^2 3.22776 bohr^2, sum w|z|^2 1.083553 Ha bohr^2
ERPA@FCI: pairs 30, |O|0>|^2 of 1P root 0.00011
FCI states: w(1P) 0.24171 Ha = 6.5773 eV, f 1.4332, alpha 25.415 bohr^3
FCI states: sum|z|^2 3.23001 bohr^2, sum w|z|^2 1.083553 Ha bohr^2
sum w|r^2|^2 (Ha bohr^4): ERPA@FCI 35.50530, FCI kept pairs 35.50530, FCI full 35.53166
pair density probed at z1 = 2 bohr, z2 = +2 or -2 bohr
RHF reference: Eee 4.550392 Ha, S^2 0.00000, r1.r2 0.0000 bohr^2, Gam_2p2p2p2p 0.00000
RHF reference: on-top 4.23106 bohr^-3, rho2/rho rho same point 0.5000, opposite 0.5000
RHF rebuilt: Eee 4.471810 Ha, S^2 -0.20935, r1.r2 -3.9853 bohr^2, Gam_2p2p2p2p 0.00000
RHF rebuilt: on-top 4.21773 bohr^-3, rho2/rho rho same point 0.0396, opposite 0.9165
CAS reference: Eee 4.510078 Ha, S^2 0.00000, r1.r2 -4.3382 bohr^2, Gam_2p2p2p2p 0.06752
CAS reference: on-top 4.20748 bohr^-3, rho2/rho rho same point 0.1033, opposite 1.0666
CAS rebuilt: Eee 4.493589 Ha, S^2 0.57469, r1.r2 -4.3323 bohr^2, Gam_2p2p2p2p -0.06296
CAS rebuilt: on-top 4.20060 bohr^-3, rho2/rho rho same point -0.0622, opposite 0.8676
CAS Eee rebuilt - reference -0.016489 Ha = kept block -0.002198 - missing block 0.014292
CAS hybrid: Eee 4.507758 Ha, S^2 -0.00638, r1.r2 -4.3389 bohr^2, Gam_2p2p2p2p 0.06752
CAS hybrid: on-top 4.20634 bohr^-3, rho2/rho rho same point 0.1069, opposite 1.0381
CAS hybrid Eee - CAS Eee -0.002321 Ha = -0.0631 eV
FCI reference: Eee 4.504482 Ha, S^2 0.00000, r1.r2 -4.2833 bohr^2, Gam_2p2p2p2p 0.06564
FCI reference: on-top 4.20517 bohr^-3, rho2/rho rho same point 0.0999, opposite 1.0369
FCI rebuilt: Eee 4.490616 Ha, S^2 0.57051, r1.r2 -4.2900 bohr^2, Gam_2p2p2p2p -0.06135
FCI rebuilt: on-top 4.19933 bohr^-3, rho2/rho rho same point -0.0632, opposite 0.8703
FCI Eee rebuilt - reference -0.013866 Ha = kept block 0.000153 - missing block 0.014019
FCI reconstruction error of Eee -0.013866 Ha = -0.3773 eV
```
